**Sneak-path resistance of a floating-line crossbar**

For an N by N array of identical ohmic cells of resistance R, with one row and one column driven and all other lines floating, the sneak-path resistance is R_s = R(2N−1)/(N−1)², if the lines have no resistance. The program solves Kirchhoff's current law for all floating lines, without assuming that any of them share a potential. It asserts that the result agrees with the formula for N = 100 and with the corresponding formula for four other arrays, three of them rectangular. It also asserts the floating-line potentials, the terminal resistance, the division of current, and the change of current when the selected cell is raised to 10R. A second network with two nodes per crossing includes a line resistance r per segment, and the resistance it adds is asserted to agree with an equal-division estimate within two percent. For R = 100000 ohm the output shows R_s = 2030.41 ohm, or 2.030 percent of R, and a selected cell that carries 1.990 percent of the terminal current. With r = 1 ohm the sneak-path resistance rises by 3.31 percent.

## Numerical verification

```python
"""
Sneak-path resistance of a crossbar of identical ohmic cells.

Result under test: with one row at voltage V, one column at 0 and all other
lines floating, the resistance through all cells except the selected one is
    R_s = R * (2/(N-1) + 1/(N-1)**2),
about two percent of R for N = 100 (ideal wires, no selectors).

Symbols: R cell resistance, N lines per side, n = N-1 floating lines per side,
V read voltage, r wire resistance of one segment between crossings.
The reference values come from Kirchhoff's current law on the full network.
"""
import numpy as np
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def solve_crossbar(conductance, voltage):
    """Potentials of all lines and currents of all cells; row 0 and column 0
    are driven, every other line floats."""
    rows, cols = conductance.shape
    size = rows + cols
    laplacian = np.zeros((size, size))
    laplacian[:rows, rows:] = -conductance
    laplacian[rows:, :rows] = -conductance.T
    laplacian[np.diag_indices(size)] = -laplacian.sum(axis=1)
    potential = np.zeros(size)
    potential[0] = voltage
    floating = np.array([k for k in range(size) if k not in (0, rows)])
    source = -laplacian[floating, 0] * voltage
    potential[floating] = np.linalg.solve(
        laplacian[np.ix_(floating, floating)], source)
    row_v, col_v = potential[:rows], potential[rows:]
    current = conductance * (row_v[:, None] - col_v[None, :])
    return row_v, col_v, current


def network_sneak_resistance(rows, cols, cell_r):
    conductance = np.full((rows, cols), 1.0 / cell_r)
    conductance[0, 0] = 0.0
    current = solve_crossbar(conductance, 1.0)[2]
    return 1.0 / current[0].sum()


def wired_sneak_resistance(size, cell_r, segment_r):
    """Two nodes per crossing, joined by the cell; selected cell removed;
    both selected lines are driven at the corner crossing."""
    row_node = np.arange(size * size).reshape(size, size)
    col_node = row_node + size * size
    start = np.concatenate([row_node[:, :-1].ravel(),
                            col_node[:-1, :].ravel(),
                            row_node.ravel()[1:]])
    end = np.concatenate([row_node[:, 1:].ravel(),
                          col_node[1:, :].ravel(),
                          col_node.ravel()[1:]])
    segments = 2 * size * (size - 1)
    g = np.concatenate([np.full(segments, 1.0 / segment_r),
                        np.full(size * size - 1, 1.0 / cell_r)])
    total = 2 * size * size
    matrix = coo_matrix(
        (np.concatenate([g, g, -g, -g]),
         (np.concatenate([start, end, start, end]),
          np.concatenate([start, end, end, start]))),
        shape=(total, total)).tocsr()
    keep = np.delete(np.arange(total), col_node[0, 0])
    injected = np.zeros(total - 1)
    injected[0] = 1.0
    solution = spsolve(matrix[keep][:, keep].tocsc(), injected,
                       permc_spec="MMD_AT_PLUS_A")
    return solution[0]


N = 100
n = N - 1
R = 100000.0
V = 0.2
r = 1.0

# Derived formulas
part_outer = R / n
part_middle = R / n**2
R_s = 2 * part_outer + part_middle
R_tot = (2 * N - 1) * R / N**2
V_c = V * (n + 1) / (2 * n + 1)
V_r = V * n / (2 * n + 1)
naive = 3 * R / n**2

# Sneak resistance of the square array, from the full network
R_s_network = network_sneak_resistance(N, N, R)
assert np.isclose(R_s_network, R_s, rtol=1e-9)
assert abs(R_s_network / R - 0.02) < 0.0005
assert naive < 0.02 * R_s_network

# Rectangular arrays test the count of cells in each group separately
for m_rows, n_cols in [(2, 2), (3, 7), (12, 5), (40, 90)]:
    a, b = m_rows - 1, n_cols - 1
    grouped = R * (1 / b + 1 / (a * b) + 1 / a)
    assert np.isclose(network_sneak_resistance(m_rows, n_cols, R),
                      grouped, rtol=1e-9)

# Line potentials and currents with the selected cell present
cells = np.full((N, N), 1.0 / R)
row_v, col_v, current = solve_crossbar(cells, V)
assert np.allclose(col_v[1:], V_c, rtol=1e-9, atol=0)
assert np.allclose(row_v[1:], V_r, rtol=1e-9, atol=0)
I_total = current[0].sum()
I_cell = current[0, 0]
I_sneak = current[0, 1:].sum()
assert np.isclose(I_total, current[:, 0].sum(), rtol=1e-9)
assert np.isclose(V / I_total, R_tot, rtol=1e-9)
assert np.isclose(I_sneak, V / R_s, rtol=1e-9)
assert np.isclose(I_cell / I_total, R_tot / R, rtol=1e-9)

# Selected cell alone raised to ten times R
cells_high = cells.copy()
cells_high[0, 0] = 1.0 / (10 * R)
current_high = solve_crossbar(cells_high, V)[2]
I_total_high = current_high[0].sum()
assert np.isclose(current_high[0, 1:].sum(), I_sneak, rtol=1e-9)
assert np.isclose(I_total - I_total_high, 0.9 * V / R, rtol=1e-7)

# Wire resistance: equal-division estimate against the full wired network.
# The estimate neglects redistribution of current, an effect of relative
# order (wire drop)/(cell drop), hence the tolerance of two percent.
wire_estimate = 2 * r * (1 + 1 / n) * (n + 1) * (2 * n + 1) / (6 * n)
R_s_wired = wired_sneak_resistance(N, R, r)
wire_added = R_s_wired - R_s_network
assert wire_added > 0
assert np.isclose(wire_added, wire_estimate, rtol=0.02)

print(f"Lines per side N: {N}")
print(f"Floating lines per side n: {n}")
print(f"Cells in middle group n^2: {n**2}")
print(f"Cell resistance R: {R:.0f} ohm")
print(f"Read voltage V: {V:.1f} V")
print(f"Each outer group R/n: {part_outer:.2f} ohm")
print(f"Middle group R/n^2: {part_middle:.2f} ohm")
print(f"Sneak resistance, formula: {R_s:.2f} ohm")
print(f"Sneak resistance, network: {R_s_network:.2f} ohm")
print(f"Sneak resistance / R: {100 * R_s_network / R:.3f} percent")
print(f"Large-N estimate 2R/N: {2 * R / N:.2f} ohm")
print(f"Wrong independent-route value 3R/n^2: {naive:.2f} ohm")
print(f"True value / wrong value: {R_s_network / naive:.1f}")
print(f"Floating column potential: {col_v[1]:.6f} V")
print(f"Floating row potential: {row_v[1]:.6f} V")
print(f"Drop across middle group: {col_v[1] - row_v[1]:.6f} V")
print(f"Terminal resistance: {V / I_total:.2f} ohm")
print(f"Terminal resistance / R: {100 * V / I_total / R:.3f} percent")
print(f"Selected-cell current: {1e6 * I_cell:.3f} microampere")
print(f"Sneak current: {1e6 * I_sneak:.3f} microampere")
print(f"Terminal current: {1e6 * I_total:.3f} microampere")
print(f"Selected-cell share: {100 * I_cell / I_total:.3f} percent")
print(f"Terminal current, cell at 10R: {1e6 * I_total_high:.3f} microampere")
print(f"Current decrease: {1e6 * (I_total - I_total_high):.3f} microampere")
print(f"Relative decrease: {100 * (1 - I_total_high / I_total):.3f} percent")
for side in (2, 10, 30, 100):
    ratio = network_sneak_resistance(side, side, R) / R
    print(f"Network R_s/R for N = {side}: {ratio:.5f}")
print(f"Wire segment resistance r: {r:.1f} ohm")
print(f"Sneak resistance with wires: {R_s_wired:.2f} ohm")
print(f"Added by wires, network: {wire_added:.2f} ohm")
print(f"Added by wires, estimate: {wire_estimate:.2f} ohm")
print(f"Relative wire correction: {100 * wire_added / R_s_network:.2f} percent")
print(f"Sneak resistance with wires / R: {100 * R_s_wired / R:.3f} percent")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Lines per side N: 100
Floating lines per side n: 99
Cells in middle group n^2: 9801
Cell resistance R: 100000 ohm
Read voltage V: 0.2 V
Each outer group R/n: 1010.10 ohm
Middle group R/n^2: 10.20 ohm
Sneak resistance, formula: 2030.41 ohm
Sneak resistance, network: 2030.41 ohm
Sneak resistance / R: 2.030 percent
Large-N estimate 2R/N: 2000.00 ohm
Wrong independent-route value 3R/n^2: 30.61 ohm
True value / wrong value: 66.3
Floating column potential: 0.100503 V
Floating row potential: 0.099497 V
Drop across middle group: 0.001005 V
Terminal resistance: 1990.00 ohm
Terminal resistance / R: 1.990 percent
Selected-cell current: 2.000 microampere
Sneak current: 98.503 microampere
Terminal current: 100.503 microampere
Selected-cell share: 1.990 percent
Terminal current, cell at 10R: 98.703 microampere
Current decrease: 1.800 microampere
Relative decrease: 1.791 percent
Network R_s/R for N = 2: 3.00000
Network R_s/R for N = 10: 0.23457
Network R_s/R for N = 30: 0.07015
Network R_s/R for N = 100: 0.02030
Wire segment resistance r: 1.0 ohm
Sneak resistance with wires: 2097.65 ohm
Added by wires, network: 67.25 ohm
Added by wires, estimate: 67.68 ohm
Relative wire correction: 3.31 percent
Sneak resistance with wires / R: 2.098 percent
ALL CHECKS PASSED
```
